\section*{The anisotropic donor equation in 4H-SiC and its dielectric scaling, part 2}

An electron is bound to a singly charged donor in one conduction valley of 4H-SiC, at an M point. The axes $x,y,z$ follow M--$\Gamma$, M--K and M--L, with $z$ along the hexagonal $c$ axis. The effective masses along them are $m_1,m_2,m_3$, in units of the free-electron mass. The static dielectric tensor is $\varepsilon=\mathrm{diag}(\varepsilon_\perp,\varepsilon_\perp,\varepsilon_\parallel)$, with diagonal entries $\varepsilon_1,\varepsilon_2,\varepsilon_3$. The algebra uses atomic units, $\hbar=m_e=e=1$, with Gaussian electrostatics. The energy $E$ is measured from the valley edge.

The model assumes a nondegenerate, quadratic band (A1) and linear static screening (A3). Assumption (A2) takes the donor potential to vary slowly on the scale of the crystal cell, and omits its short-range central-cell part and its coupling between valleys.

Lemma 2 gives the potential of a unit positive charge, whose displacement field is $\mathbf D$:
\begin{equation}
\phi(\mathbf r)=\frac{1}{\sqrt{\varepsilon_\perp\varepsilon_\parallel\rho^2+\varepsilon_\perp^2z^2}},
\qquad \rho^2=x^2+y^2.
\label{eq:phi}
\end{equation}
Its denominator is called $S$, and $S^2=(\det\varepsilon)\,\mathbf r\cdot\varepsilon^{-1}\mathbf r$. Lemma 3 shows that, with band masses, the envelope $F$ obeys
\begin{equation}
\left[-\frac12\left(\frac{\partial_x^2}{m_1}+\frac{\partial_y^2}{m_2}+\frac{\partial_z^2}{m_3}\right)-\frac{1}{\sqrt{\varepsilon_\perp\varepsilon_\parallel(x^2+y^2)+\varepsilon_\perp^2z^2}}\right]F=EF .
\label{eq:donor}
\end{equation}

Define
\begin{equation}
z'=\lambda z,\qquad \lambda=\sqrt{\frac{\varepsilon_\perp}{\varepsilon_\parallel}},\qquad
\bar\varepsilon=\sqrt{\varepsilon_\perp\varepsilon_\parallel},\qquad
M_3=\frac{m_3}{\lambda^2}=m_3\frac{\varepsilon_\parallel}{\varepsilon_\perp}.
\label{eq:defs}
\end{equation}
Also $M_1=m_1$ and $M_2=m_2$. The theorem, whose proof is completed below, states that \eqref{eq:donor} is equivalent, with the same energies, to the following equation for the scaled envelope $G$:
\begin{equation}
\left[-\frac12\left(\frac{\partial_x^2}{m_1}+\frac{\partial_y^2}{m_2}+\frac{\partial_{z'}^2}{M_3}\right)-\frac{1}{\bar\varepsilon\,r'}\right]G=EG,
\qquad r'=\sqrt{x^2+y^2+z'^2}.
\label{eq:scaled}
\end{equation}

\subsection{Completion of the proof}

Take the factor $\varepsilon_\perp\varepsilon_\parallel$ out of $S^2$:
\begin{equation}
S=\sqrt{\varepsilon_\perp\varepsilon_\parallel}\sqrt{x^2+y^2+\frac{\varepsilon_\perp}{\varepsilon_\parallel}z^2}
=\bar\varepsilon\sqrt{x^2+y^2+z'^2}=\bar\varepsilon r'.
\end{equation}
The derivative along $c$ transforms as $\partial_z=\lambda\partial_{z'}$, and hence
\begin{equation}
-\frac{1}{2m_3}\partial_z^2=-\frac{\lambda^2}{2m_3}\partial_{z'}^2=-\frac{1}{2M_3}\partial_{z'}^2 .
\end{equation}
The other derivatives do not change. These substitutions turn \eqref{eq:donor} into \eqref{eq:scaled}. Since $\lambda$ is positive and finite, the change can be reversed, and normalizable functions remain normalizable. The two equations therefore have the same bound-state energies, with no approximation beyond those already contained in \eqref{eq:donor}. This proves the theorem.

\paragraph{Normalization and observables.} Since $dz=dz'/\lambda$, unit norm in both coordinate systems requires
\begin{equation}
F(x,y,z)=\lambda^{1/2}G(x,y,\lambda z).
\end{equation}
Indeed, $\int|F|^2dx\,dy\,dz=\lambda\int|G|^2dx\,dy\,dz'/\lambda=1$. Quantities other than the energy have to be carried back to physical coordinates:
\begin{equation}
\langle z^2\rangle_F=\lambda^{-2}\langle z'^2\rangle_G,\qquad
|F(0)|^2=\lambda|G(0)|^2 .
\label{eq:obs}
\end{equation}
The mean squares of $x$ and $y$ are unchanged. The second relation matters when a short-range interaction is added as a perturbation, because the first-order energy shift it causes is proportional to the density at the donor.

\subsection{Proposition: when both anisotropies disappear}

A linear change of coordinates can make the Coulomb argument and the kinetic energy isotropic together if and only if the three products $m_i\varepsilon_i$ are equal.

\paragraph{Proof.} Let $\mathbf r=A\mathbf w$ with $A$ invertible. By Lemma 2, the Coulomb argument is proportional to the square root of $\mathbf r\cdot\varepsilon^{-1}\mathbf r$. It is spherical in $\mathbf w$ when $A^T\varepsilon^{-1}A=\alpha^2\mathbf 1$ for some $\alpha>0$. This means that $O=\alpha^{-1}\varepsilon^{-1/2}A$ is orthogonal, or $A=\alpha\varepsilon^{1/2}O$. Let $W=\mathrm{diag}(1/m_1,1/m_2,1/m_3)$. The inverse mass tensor in the new coordinates is
\begin{equation}
A^{-1}W(A^{-1})^T=\alpha^{-2}O^T\varepsilon^{-1/2}W\varepsilon^{-1/2}O .
\end{equation}
It is a multiple of the unit matrix if and only if $\varepsilon^{-1/2}W\varepsilon^{-1/2}$ is one. The latter matrix is diagonal with entries $1/(m_i\varepsilon_i)$, which proves the claim.

For the uniaxial crystal the condition reads $m_1=m_2=M_3$. In 4H-SiC symmetry allows $m_1\ne m_2$, and no scaling that keeps the Coulomb argument spherical can remove that difference.

\subsection{Corollary: a solvable case}

If $m_1=m_2=M_3=m$, the ground-state energy is
\begin{equation}
E=-\frac{m}{2\bar\varepsilon^2}=-\frac{m}{2\varepsilon_\perp\varepsilon_\parallel}.
\label{eq:special}
\end{equation}

\paragraph{Proof.} Let $\hat{\mathbf r}'$ be the radial unit vector in the scaled space and let $\kappa>0$. For any normalized $G$ with finite kinetic energy,
\begin{equation}
0\le\int|\nabla'G+\kappa\hat{\mathbf r}'G|^2
=\int|\nabla'G|^2+\kappa\int\hat{\mathbf r}'\cdot\nabla'|G|^2+\kappa^2 .
\end{equation}
Integrate the middle term by parts. Since $\nabla'\cdot\hat{\mathbf r}'=2/r'$, it equals $-2\kappa\langle1/r'\rangle$. Division by $2m$ then gives
\begin{equation}
\frac1{2m}\int|\nabla'G|^2\ge\frac{\kappa}{m}\left\langle\frac1{r'}\right\rangle-\frac{\kappa^2}{2m}.
\end{equation}
Choose $\kappa=m/\bar\varepsilon$ and subtract $\langle1/r'\rangle/\bar\varepsilon$ from both sides. The energy expectation value is at least $-m/(2\bar\varepsilon^2)$. Equality holds when $\nabla'G=-\kappa\hat{\mathbf r}'G$, that is, for $G\propto e^{-\kappa r'}$. This function is normalizable, so the bound is attained.

In physical coordinates the state is ellipsoidal, and the required mass along $c$ is $m_3=m\varepsilon_\perp/\varepsilon_\parallel$. Thus a crystal with unequal dielectric constants and unequal masses can still have a hydrogenic donor energy.

\subsection{Proposition: closed bounds and the effect of the mass}

For general masses, define
\begin{equation}
\frac1\mu=\frac13\left(\frac1{m_1}+\frac1{m_2}+\frac1{M_3}\right),\qquad
M_{\max}=\max(m_1,m_2,M_3).
\end{equation}
The ground-state energy satisfies
\begin{equation}
-\frac{M_{\max}}{2\bar\varepsilon^2}\le E\le-\frac{\mu}{2\bar\varepsilon^2}.
\label{eq:bounds}
\end{equation}
At fixed $m_1,m_2$ and $\bar\varepsilon$, it decreases when $M_3$ increases.

\paragraph{Proof of the upper bound.} Use the normalized trial function $G_\kappa=\sqrt{\kappa^3/\pi}\,e^{-\kappa r'}$. With $x'_i$ the scaled coordinates, $\partial'_iG_\kappa=-\kappa(x'_i/r')G_\kappa$. The density is spherical, so the mean of $x_i'^2/r'^2$ is $1/3$. The kinetic energy is
\begin{equation}
T=\frac12\sum_i\frac1{M_i}\int|\partial'_iG_\kappa|^2
=\frac{\kappa^2}{6}\sum_i\frac1{M_i}=\frac{\kappa^2}{2\mu}.
\end{equation}
The mean inverse radius is
\begin{equation}
\left\langle\frac1{r'}\right\rangle=4\kappa^3\int_0^\infty r'e^{-2\kappa r'}dr'=4\kappa^3\frac1{4\kappa^2}=\kappa .
\end{equation}
Hence $E(\kappa)=\kappa^2/(2\mu)-\kappa/\bar\varepsilon$. Setting the derivative $\kappa/\mu-1/\bar\varepsilon$ to zero gives $\kappa=\mu/\bar\varepsilon$, a minimum because the second derivative is $1/\mu>0$. Its value is $-\mu/(2\bar\varepsilon^2)$, and the variational principle makes it an upper bound.

\paragraph{Proof of the lower bound.} Replacing each $1/M_i$ by the smaller or equal number $1/M_{\max}$ cannot raise the energy expectation value of any function. The resulting isotropic problem has ground-state energy $-M_{\max}/(2\bar\varepsilon^2)$ by \eqref{eq:special}. This proves the left side of \eqref{eq:bounds}.

\paragraph{Proof of the mass dependence.} Let $G_a$ be the ground state for $M_3=M_a$, and let $M_b>M_a$. The same function used in the problem with $M_b$ has energy
\begin{equation}
E_a-\frac12\left(\frac1{M_a}-\frac1{M_b}\right)\int|\partial_{z'}G_a|^2<E_a .
\end{equation}
The integral is positive because a normalizable function cannot be independent of $z'$. The ground-state energy $E_b$ is no higher than this value, so $E_b<E_a$.

This fixes the sign of the error made by using $\bar\varepsilon$ with an unscaled mass. If $\varepsilon_\parallel>\varepsilon_\perp$, then $M_3>m_3$, and the unscaled calculation binds the electron too weakly. If $\varepsilon_\parallel<\varepsilon_\perp$, it binds too strongly. At $\varepsilon_\parallel=\varepsilon_\perp$ the error vanishes.

\subsection{The three valleys}

There are three distinct M points, because opposite M points are equivalent. A rotation by $120^\circ$ about $c$ carries one valley into the next. It rotates the mass tensor but leaves the potential \eqref{eq:phi} unchanged, since that potential depends on $x$ and $y$ through $x^2+y^2$. Rotating an envelope therefore gives a solution for the next valley with the same energy.

The threefold valley degeneracy belongs to this model. Coupling between valleys, excluded by (A2), can split it. Equation \eqref{eq:donor} also contains no information about the donor species or its lattice site, so differences between donors require the omitted short-range terms.

\subsection{Worked example}

Take the round model parameters $m_1=0.6$, $m_2=0.3$, $m_3=0.4$, $\varepsilon_\perp=9$ and $\varepsilon_\parallel=11$. They have the symmetry of 4H-SiC but are not measured constants of the material. The scaled quantities are
\begin{align}
\bar\varepsilon&=\sqrt{9\times11}=9.950,&
\lambda&=\sqrt{9/11}=0.9045,&
M_3&=0.4\times\frac{11}{9}=0.4889 .
\end{align}
The products $m_i\varepsilon_i$ are $5.40$, $2.70$ and $4.40$. They differ, so the scaled equation retains an anisotropic kinetic energy.

For the closed estimate,
\begin{align}
\frac1\mu&=\frac13\left(\frac1{0.6}+\frac1{0.3}+\frac1{0.4889}\right)=2.348,&
\mu&=0.4258,\\
E_{\rm trial}&=-\frac{0.4258}{2\times99}\ \text{hartree}=-0.0585\ \text{eV}.&&
\end{align}
The trial decay length $1/\kappa=\bar\varepsilon/\mu$ is $12.4$ angstrom. Multiplying the trial energy by $M_{\max}/\mu=0.6/0.4258$ gives the lower bound, $-0.0825$ eV.

The ground state was then computed variationally in both coordinate systems. The trial functions were products of radial powers, angular polynomials and an exponential of the radius belonging to each system. Spheres in one system are ellipsoids in the other, so the two finite sets of functions are not images of each other under the scaling. Both calculations give
\begin{equation}
E=-0.0604\ \text{eV}=-0.00222\ \text{hartree}.
\end{equation}
Their relative difference is $4.7\times10^{-8}$, which tests the mass and potential transformations together. The energy lies between the two bounds. The one-exponential value is higher by $0.0019$ eV, or about $3\%$ of the computed binding energy.

If $\bar\varepsilon$ is used but $m_3$ is left at $0.4$, the energy is $-0.0565$ eV. The binding is $6.4\%$ smaller than the computed value, with the sign proved above. The size of this error belongs to the model ratio $\varepsilon_\parallel/\varepsilon_\perp=11/9$ and is not an estimate for the real material: at the same $m_1,m_2,m_3$ and $\bar\varepsilon$, a ratio between $1$ and $11/9$ gives a smaller error. Scaling the mass in the wrong direction, to $0.4\times9/11=0.327$, gives $-0.0528$ eV, a reduction of $12.6\%$. The closed estimate accounts for most of these shifts. It is proportional to $\mu$, which falls from $0.4258$ to $0.4000$ and $0.3724$ in the two cases, reductions of $6.1\%$ and $12.5\%$.

The root-mean-square extents along $x,y,z$ are $10.6$, $13.9$ and $12.7$ angstrom. In the scaled system the third is $11.5$ angstrom, and \eqref{eq:obs} restores the physical value:
\begin{equation}
\frac{11.493}{0.90453}=12.706\ \text{angstrom}.
\end{equation}
The density at the donor is $1.87\times10^{-4}$ angstrom$^{-3}$ in the scaled system. Multiplication by $0.9045$ gives $1.69\times10^{-4}$ angstrom$^{-3}$, in agreement with the calculation in physical coordinates. This quantity converges more slowly with the basis than the energy does: a more complete basis lowers both printed values by about $0.06\%$, to $1.871\times10^{-4}$ and $1.692\times10^{-4}$ angstrom$^{-3}$.

For the solvable case, set $m_1=m_2=0.4$. The mass along $c$ must be $0.4\times9/11=0.327$, and \eqref{eq:special} gives
\begin{equation}
E=-\frac{0.4}{2\times99}\ \text{hartree}=-0.0550\ \text{eV}.
\end{equation}
A calculation in the original coordinates agrees with this value. Rotating the original mass tensor to the other two valleys leaves the energy at $-0.0604$ eV. The numerical output following the text gives the further digits.

\subsection{Remark on the range of validity}

The numerical agreement tests the scaling and the solution of \eqref{eq:donor}; it does not test the assumptions that lead to that equation. The repeat length of 4H-SiC along $c$ is roughly $10$ angstrom, comparable with the extents found here. The envelope thus covers only a few cells along $c$. Its root-mean-square wavevector along $c$, about $0.045$ angstrom$^{-1}$, is still well inside the M--L distance of $0.31$ angstrom$^{-1}$, and the dropped Fourier coefficients with the smallest $\mathbf g$ along $c$ are a few percent of those kept. The assumption of a wide envelope therefore holds roughly for these parameters, far less precisely than the digits quoted above. Central-cell and wavevector-dependent screening corrections may matter, and they fall outside the theorem.

Static screening also assumes that the lattice can follow the electron. This requires a binding energy small compared with the energies of the polar optical phonons, which in SiC are roughly $0.1$ eV. The model binding energy is not far below that scale. Where the condition holds, the electron carries its lattice distortion, and the masses to be used are polaron masses rather than the band masses of Lemma 3. For SiC the weak-coupling estimate of this increase is about $6\%$, as large as the mass-scaling effect in the example. If the condition fails, a static dielectric tensor is insufficient, and the coupled motion of electron and lattice must be treated. The one-band treatment is limited as well. In 4H-SiC a second conduction band at M is reported only about $0.12$--$0.14$ eV above the first, while the model donor has a mean kinetic energy of $0.06$ eV and roughly a tenth of its weight at band energies above that level. Band nonparabolicity would likewise add terms beyond the quadratic kinetic energy. The coordinate change can still be applied to such terms, but the result is no longer \eqref{eq:scaled}.

\section*{Computed values}
\begin{verbatim}
MODEL INPUTS
masses m1, m2, m3 (electron masses): 0.60 0.30 0.40
eps_perp, eps_par (dimensionless): 9.0 11.0
SCALING
eps_bar (dimensionless): 9.94987
z'/z (dimensionless): 0.90453
scaled mass M3 (electron masses): 0.48889
products m_i*eps_i: 5.40 2.70 4.40
flux of D / (4 pi): 1.000000000
GROUND-STATE ENERGY FROM THE VALLEY EDGE
original coordinates (eV): -0.060403
scaled coordinates (eV): -0.060403
scaled coordinates (hartree): -0.00221977
relative mismatch of the two: 4.7e-08
scaled, smaller basis (eV): -0.060403
m3 left unscaled (eV): -0.056531
m3 scaled the wrong way (eV): -0.052774
error from unscaled m3 (percent): -6.41
ONE-EXPONENTIAL UPPER BOUND
mu (electron masses): 0.42581
decay length 1/kappa (angstrom): 12.365
trial energy (eV): -0.058519
trial energy above computed level (eV): 0.001884
EXTENT AND CONTACT DENSITY
rms x, y, z, original (angstrom): 10.631 13.874 12.706
rms x, y, z', scaled (angstrom): 10.631 13.874 11.493
rms z mapped back from z' (angstrom): 12.706
|F(0)|^2, original (angstrom^-3): 1.6931e-04
|G(0)|^2, scaled (angstrom^-3): 1.8719e-04
|F(0)|^2 mapped from G (angstrom^-3): 1.6932e-04
SOLVABLE CASE
m1 = m2 (electron masses): 0.40
m3 required (electron masses): 0.32727
computed in original coordinates (eV): -0.054972
closed formula (eV): -0.054972
THREE VALLEYS
energies (eV): -0.060403 -0.060403 -0.060403
\end{verbatim}
